# Shell stresses and uniform dilatation in a misfitting core–shell nanowire: test program

```python
"""Stress in a long core-shell wire with a dilational misfit.

Result under test, for equal isotropic constants (E, nu) in core and shell:
    P = E m / (2 (1 - nu)),  f = a^2 / b^2
    shell: s_rr = P (f - a^2/r^2), s_tt = P (f + a^2/r^2), s_zz = 2 P f
    shell dilatation = 2 (1 - 2 nu) f m / (1 - nu), the same at every r
a: core radius, b: outer radius, m: stress-free strain of the core relative
to the shell, r: distance from the axis. Side surface free, no axial force.
Lengths in nm, stresses in GPa; 1 GPa nm = 1 N/m.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def shell_formula(r, a, b, m, E, nu):
    """Closed-form shell strains and stresses (rr, tt, zz) and dilatation."""
    f = a**2 / b**2
    P = E * m / (2 * (1 - nu))
    A = f * m * (1 - 3 * nu) / (2 * (1 - nu))
    B = m * a**2 * (1 + nu) / (2 * (1 - nu))
    one = np.ones_like(r)
    strain = np.stack([A - B / r**2, A + B / r**2, f * m * one], axis=-1)
    stress = np.stack([P * (f - a**2 / r**2), P * (f + a**2 / r**2),
                       2 * P * f * one], axis=-1)
    return strain, stress, 2 * (1 - 2 * nu) * f * m / (1 - nu)


def minimize_radial_energy(a, b, m, nu, E_core, E_shell, tau=0.0):
    """Minimize the elastic energy over polynomial u(r) and axial strain.

    E_shell is a function of r; tau is an isotropic surface stress.
    The first nq rows of the returned arrays lie in the core.
    """
    nq, n_core, n_shell = 40, 3, 22
    x, w = leggauss(nq)
    rc = a * (x + 1) / 2
    rs = a + (b - a) * (x + 1) / 2
    r = np.concatenate([rc, rs])
    weight = 2 * np.pi * r * np.concatenate([w * a / 2, w * (b - a) / 2])
    n = n_core + n_shell + 1
    D = np.zeros((2 * nq, 3, n))
    u_surface = np.zeros(n)
    for k in range(1, n_core + 1):
        D[:nq, 0, k - 1] = k * rc**(k - 1) / a**k
        D[:nq, 1, k - 1] = rc**(k - 1) / a**k
        D[nq:, 1, k - 1] = 1 / rs
        u_surface[k - 1] = 1
    for k in range(1, n_shell + 1):
        p = Legendre.basis(k)
        col = n_core + k - 1
        D[nq:, 0, col] = p.deriv()(x) * 2 / (b - a)
        D[nq:, 1, col] = (p(x) - p(-1)) / rs
        u_surface[col] = p(1) - p(-1)
    D[:, 2, -1] = 1
    young = np.concatenate([E_core * np.ones(nq), E_shell(rs)])
    unit = (nu / ((1 + nu) * (1 - 2 * nu)) * np.ones((3, 3))
            + np.eye(3) / (1 + nu))
    C = young[:, None, None] * unit
    free_strain = np.zeros((2 * nq, 3))
    free_strain[:nq] = m
    DtC = np.swapaxes(D, 1, 2) @ C
    K = np.einsum('q,qij->ij', weight, DtC @ D)
    F = np.einsum('q,qij,qj->i', weight, DtC, free_strain)
    F -= 2 * np.pi * tau * u_surface
    F[-1] -= 2 * np.pi * b * tau
    strain = D @ np.linalg.solve(K, F)
    elastic = strain - free_strain
    stress = np.einsum('qij,qj->qi', C, elastic)
    energy = 0.5 * np.sum(weight[:, None] * stress * elastic)
    return dict(r=r, weight=weight, strain=strain, stress=stress,
                energy=energy, nq=nq)


def stiffness_111(c11, c12, c44):
    """Cubic 6x6 stiffness with z along [111], x along [1 -1 0]."""
    R = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
    R /= np.linalg.norm(R, axis=1)[:, None]
    d = np.eye(3)
    T = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d))
         + (c11 - c12 - 2 * c44)
         * np.einsum('in,jn,kn,ln->ijkl', R, R, R, R))
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    return np.array([[T[i, j, k, l] for k, l in pairs] for i, j in pairs])


def finite_element_section(C, a, b, m, faceted, n):
    """Return shell-mean dilatation, its relative rms spread, axial strain."""
    nt = 6 * n
    t = 2 * np.pi * np.arange(nt) / nt
    outline = np.ones(nt)
    if faceted:  # hexagon with the same area as the circle
        outline = (np.sqrt(np.pi / (2 * np.sqrt(3)))
                   / np.cos(np.mod(t, np.pi / 3) - np.pi / 6))
    rho = np.concatenate([np.linspace(0, a, n + 1)[1:],
                          np.linspace(a, b, n + 1)[1:]])
    direction = outline[:, None] * np.stack([np.cos(t), np.sin(t)], axis=1)
    nodes = np.vstack([np.zeros((1, 2)),
                       (rho[:, None, None] * direction).reshape(-1, 2)])
    ring, k = [q.ravel() for q in np.meshgrid(
        np.arange(2 * n), np.arange(nt), indexing='ij')]

    def node(level, j):
        return np.where(level == 0, 0, 1 + (level - 1) * nt + j % nt)

    elements = np.stack([node(ring, k), node(ring + 1, k),
                         node(ring + 1, k + 1), node(ring, k + 1)], axis=1)
    X = nodes[elements]
    ne = len(elements)
    dof = (3 * elements[:, :, None] + np.arange(3)).reshape(ne, 12)
    core = ring < n
    s = np.array([-1, 1, 1, -1])
    q = np.array([-1, -1, 1, 1])

    def strain_matrix(xi, eta):
        dN = np.stack([s * (1 + q * eta), q * (1 + s * xi)]) / 4
        J = np.einsum('in,enj->eij', dN, X)
        g = np.linalg.inv(J) @ dN
        D = np.zeros((ne, 6, 12))
        D[:, 0, 0::3] = g[:, 0]
        D[:, 1, 1::3] = g[:, 1]
        D[:, 3, 2::3] = g[:, 1]
        D[:, 4, 2::3] = g[:, 0]
        D[:, 5, 0::3] = g[:, 1]
        D[:, 5, 1::3] = g[:, 0]
        return D, np.linalg.det(J)

    axial = np.array([0, 0, 1, 0, 0, 0], float)
    free_stress = C @ (m * np.array([1, 1, 1, 0, 0, 0], float))
    size = 3 * len(nodes)
    Ke = np.zeros((ne, 12, 12))
    load, couple = np.zeros(size), np.zeros(size)
    k_axial = load_axial = 0.0
    gp = 1 / np.sqrt(3)
    for xi in (-gp, gp):
        for eta in (-gp, gp):
            D, det = strain_matrix(xi, eta)
            Dt = np.swapaxes(D, 1, 2)
            Ke += det[:, None, None] * (Dt @ (C @ D))
            np.add.at(load, dof, (det * core)[:, None] * (Dt @ free_stress))
            np.add.at(couple, dof, det[:, None] * (Dt @ (C @ axial)))
            k_axial += det.sum() * C[2, 2]
            load_axial += (det * core).sum() * free_stress[2]
    rows = np.repeat(dof, 12, axis=1).ravel()
    cols = np.tile(dof, (1, 12)).ravel()
    K = coo_matrix((Ke.ravel(), (rows, cols)), shape=(size, size)).tocsc()
    # Remove rigid translations and the rotation about the axis.
    free = np.setdiff1d(np.arange(size), [0, 1, 2, 4])
    solver = splu(K[free][:, free].tocsc())
    u1, u2 = np.zeros(size), np.zeros(size)
    u1[free] = solver.solve(load[free])
    u2[free] = solver.solve(couple[free])
    e = (load_axial - couple @ u1) / (k_axial - couple @ u2)
    u = u1 - e * u2
    D, det = strain_matrix(0.0, 0.0)
    strain = np.einsum('eij,ej->ei', D, u[dof]) + e * axial
    dil = strain[~core, :3].sum(axis=1)
    area = det[~core]
    mean = np.average(dil, weights=area)
    rms = np.sqrt(np.average((dil - mean)**2, weights=area))
    return mean, rms / abs(mean), e


# Rough inputs: SiGe core in a Si shell.
a, b, m = 10.0, 20.0, 0.010
c11, c12, c44 = 166.0, 64.0, 80.0
bulk = (c11 + 2 * c12) / 3
mu_voigt = (c11 - c12 + 3 * c44) / 5
mu_reuss = 5 / (4 / (c11 - c12) + 3 / c44)
mu = (mu_voigt + mu_reuss) / 2
E = 9 * bulk * mu / (3 * bulk + mu)
nu = (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))
f = a**2 / b**2
P = E * m / (2 * (1 - nu))

# Closed form against direct energy minimization, several wires.
worst_stress = worst_spread = 0.0
for ratio in (1.3, 2.0, 3.0):
    for nu_test in (0.1, nu, 0.4):
        bt = ratio * a
        sol = minimize_radial_energy(a, bt, m, nu_test, E,
                                     lambda r: E + 0 * r)
        nq = sol['nq']
        strain, stress, dil = shell_formula(sol['r'][nq:], a, bt, m, E,
                                            nu_test)
        Pt = E * m / (2 * (1 - nu_test))
        ft = 1 / ratio**2
        err = np.max(np.abs(sol['stress'][nq:] - stress)) / Pt
        numeric_dil = sol['strain'][nq:].sum(axis=1)
        spread = np.ptp(numeric_dil) / dil
        core_stress = -Pt * (1 - ft) * np.array([1, 1, 2])
        energy = np.pi * a**2 * E * m**2 * (1 - ft) / (1 - nu_test)
        trace_sum = np.sum(sol['weight'] * sol['stress'].sum(axis=1))
        assert err < 1e-6 and spread < 1e-6
        assert np.max(np.abs(numeric_dil / dil - 1)) < 1e-6
        assert np.max(np.abs(sol['strain'][nq:] - strain)) < 1e-6 * m
        assert np.max(np.abs(sol['stress'][:nq] - core_stress)) < 1e-6 * Pt
        assert abs(sol['energy'] / energy - 1) < 1e-6
        assert abs(trace_sum) < 1e-6 * Pt * np.pi * bt**2
        worst_stress = max(worst_stress, err)
        worst_spread = max(worst_spread, spread)

radii = np.array([a, (a + b) / 2, b])
strain, stress, theta = shell_formula(radii, a, b, m, E, nu)

# Softer core keeps the shell uniform; a graded shell does not.
core_factor = 0.95
soft = minimize_radial_energy(a, b, m, nu, core_factor * E,
                              lambda r: E + 0 * r)
soft_dil = soft['strain'][soft['nq']:].sum(axis=1)
assert np.ptp(soft_dil) < 1e-6 * theta
graded = minimize_radial_energy(a, b, m, nu, E,
                                lambda r: E * (1 + 0.5 * (r - a) / (b - a)))
graded_dil = graded['strain'][graded['nq']:].sum(axis=1)
graded_spread = np.ptp(graded_dil) / np.mean(graded_dil)
assert graded_spread > 0.01

# Surface stress from virtual work against force balance.
tau = 1.0
plain = minimize_radial_energy(a, b, m, nu, E, lambda r: E + 0 * r)
coated = minimize_radial_energy(a, b, m, nu, E, lambda r: E + 0 * r, tau)
surface_shift = np.array([-tau / b, -tau / b, -2 * tau / b])
assert np.max(np.abs(coated['stress'] - plain['stress']
                     - surface_shift)) < 1e-6 * P
surface_dil = surface_shift.sum() * (1 - 2 * nu) / E

# Two-dimensional sections: isotropic circle, cubic circle, hexagon.
iso = stiffness_111(bulk + 4 * mu / 3, bulk - 2 * mu / 3, mu)
cubic = stiffness_111(c11, c12, c44)
cases = {'isotropic circle': (iso, False), 'cubic [111] circle':
         (cubic, False), 'isotropic hexagon': (iso, True)}
section = {}
for name, (C, faceted) in cases.items():
    coarse = finite_element_section(C, a, b, m, faceted, 12)
    fine = finite_element_section(C, a, b, m, faceted, 24)
    assert abs(fine[0] / coarse[0] - 1) < 0.02
    # Interface corners converge slowly, hence the 0.03 allowance.
    assert abs(fine[1] - coarse[1]) < 0.03
    assert abs(fine[2] / (f * m) - 1) < 1e-7
    section[name] = (coarse, fine)
circle = section['isotropic circle'][1]
assert abs(circle[0] / theta - 1) < 0.01 and circle[1] < 0.01
assert section['isotropic hexagon'][1][1] > 3 * circle[1]

# Order-of-magnitude loop estimate and thermal misfit.
burgers = 0.38
to_eV = 1e-18 / constants.e  # GPa nm^3 to eV
gain = burgers * 2 * P * (1 - f) * np.pi * a**2
line = mu * burgers**2 * a / (2 * (1 - nu))
cost_small_cut = line * np.log(a / (burgers / 4))
cost_large_cut = line * np.log(a / burgers)
delta_alpha, delta_T = 1e-6, 500.0

print(f"core radius a = {a:.1f} nm, outer radius b = {b:.1f} nm")
print(f"misfit m = {m:.4f}, area fraction f = {f:.4f}")
print(f"rough cubic C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"bulk modulus = {bulk:.2f} GPa")
print(f"shear modulus Voigt, Reuss, Hill = {mu_voigt:.2f}, "
      f"{mu_reuss:.2f}, {mu:.2f} GPa")
print(f"Young's modulus E = {E:.2f} GPa, Poisson ratio nu = {nu:.4f}")
print(f"stress scale P = {P:.4f} GPa")
A_shell = (strain[0, 0] + strain[0, 1]) / 2
B_shell = a**2 * (strain[0, 1] - strain[0, 0]) / 2
print(f"shell displacement A = {A_shell:.4e}, B = {B_shell:.4f} nm^2")
print(f"axial strain e = {f * m:.4e}")
for i, r in enumerate(radii):
    print(f"shell r = {r:.1f} nm: s_rr, s_tt, s_zz = {stress[i, 0]:.4f}, "
          f"{stress[i, 1]:.4f}, {stress[i, 2]:.4f} GPa")
    print(f"  stress trace = {stress[i].sum():.4f} GPa, "
          f"dilatation = {strain[i].sum():.4e}")
print(f"core s_rr = s_tt = {-P * (1 - f):.4f} GPa, "
      f"s_zz = {-2 * P * (1 - f):.4f} GPa")
print(f"shell dilatation from closed form = {theta:.4e}")
print(f"stored energy = {plain['energy'] * to_eV:.2f} eV/nm")
print(f"worst stress error / P, nine wires = {worst_stress:.1e}")
print(f"worst relative dilatation spread = {worst_spread:.1e}")
print(f"core modulus factor = {core_factor:.2f}: dilatation change = "
      f"{100 * (soft_dil.mean() / theta - 1):.2f} %")
print(f"shell modulus rising 50 %: dilatation spread (max-min)/mean = "
      f"{100 * graded_spread:.1f} %")
for name, (coarse, fine) in section.items():
    print(f"{name}: mean dilatation = {fine[0]:.4e}, "
          f"vs formula {100 * (fine[0] / theta - 1):+.2f} %")
    print(f"  rms spread = {100 * fine[1]:.2f} % of mean")
    print(f"  mesh shift: mean {100 * (fine[0] / coarse[0] - 1):+.3f} %, "
          f"spread {100 * (fine[1] - coarse[1]):+.3f} points")
print(f"surface stress {tau:.1f} N/m (rough): radial and hoop shift = "
      f"{surface_shift[0]:.3f} GPa")
print(f"  axial shift = {surface_shift[2]:.3f} GPa, dilatation change = "
      f"{100 * surface_dil / theta:.1f} %")
print(f"thermal: {delta_alpha:.1e} 1/K times {delta_T:.0f} K (rough) = "
      f"{100 * delta_alpha * delta_T / m:.1f} % of misfit")
print(f"largest shell strain component = {np.max(np.abs(strain)):.4e}")
print(f"loop, Burgers length {burgers:.2f} nm (rough): work gained = "
      f"{gain * to_eV:.0f} eV")
print(f"  line cost, cutoff Burgers/4 = {cost_small_cut * to_eV:.0f} eV, "
      f"gain/cost = {gain / cost_small_cut:.2f}")
print(f"  line cost, cutoff Burgers = {cost_large_cut * to_eV:.0f} eV, "
      f"gain/cost = {gain / cost_large_cut:.2f}")
print("finished without a failed check")
```

Running it gives:

```
core radius a = 10.0 nm, outer radius b = 20.0 nm
misfit m = 0.0100, area fraction f = 0.2500
rough cubic C11, C12, C44 = 166, 64, 80 GPa
bulk modulus = 98.00 GPa
shear modulus Voigt, Reuss, Hill = 68.40, 65.18, 66.79 GPa
Young's modulus E = 163.27 GPa, Poisson ratio nu = 0.2223
stress scale P = 1.0498 GPa
shell displacement A = 5.3529e-04, B = 0.7859 nm^2
axial strain e = 2.5000e-03
shell r = 10.0 nm: s_rr, s_tt, s_zz = -0.7873, 1.3122, 0.5249 GPa
  stress trace = 1.0498 GPa, dilatation = 3.5706e-03
shell r = 15.0 nm: s_rr, s_tt, s_zz = -0.2041, 0.7290, 0.5249 GPa
  stress trace = 1.0498 GPa, dilatation = 3.5706e-03
shell r = 20.0 nm: s_rr, s_tt, s_zz = 0.0000, 0.5249, 0.5249 GPa
  stress trace = 1.0498 GPa, dilatation = 3.5706e-03
core s_rr = s_tt = -0.7873 GPa, s_zz = -1.5746 GPa
shell dilatation from closed form = 3.5706e-03
stored energy = 30.88 eV/nm
worst stress error / P, nine wires = 5.2e-11
worst relative dilatation spread = 3.9e-10
core modulus factor = 0.95: dilatation change = -2.33 %
shell modulus rising 50 %: dilatation spread (max-min)/mean = 22.3 %
isotropic circle: mean dilatation = 3.5712e-03, vs formula +0.02 %
  rms spread = 0.01 % of mean
  mesh shift: mean -0.048 %, spread -0.020 points
cubic [111] circle: mean dilatation = 3.6839e-03, vs formula +3.17 %
  rms spread = 0.95 % of mean
  mesh shift: mean -0.048 %, spread -0.010 points
isotropic hexagon: mean dilatation = 3.5442e-03, vs formula -0.74 %
  rms spread = 13.96 % of mean
  mesh shift: mean -0.158 %, spread +0.266 points
surface stress 1.0 N/m (rough): radial and hoop shift = -0.050 GPa
  axial shift = -0.100 GPa, dilatation change = -19.1 %
thermal: 1.0e-06 1/K times 500 K (rough) = 5.0 % of misfit
largest shell strain component = 8.3941e-03
loop, Burgers length 0.38 nm (rough): work gained = 1173 eV
  line cost, cutoff Burgers/4 = 1802 eV, gain/cost = 0.65
  line cost, cutoff Burgers = 1266 eV, gain/cost = 0.93
finished without a failed check
```
